Constant-Pressure Ring-Polymer Dynamics with Centroid Scaling and Its Virial Pressure

**1. The pressure noise to be removed**

In path-integral molecular dynamics each quantum particle is a ring of n beads joined by springs. If a change of cell volume scales every bead position, it stretches the springs as well. The pressure is then a small difference between two terms that grow in proportion to n. For three ideal-gas particles with n = 32, the quantity 𝒫V/kT fluctuates with standard deviation 7.87 about a mean of 3, although an ideal gas has no forces between its particles. A barostat driven by such a pressure feels the noise of the discretized path, and refining the path makes it worse.

The remedy is to let the cell scale only the ring centroids. The estimator and the equations of motion must then both follow from that one choice.

**2. Ring polymers in a periodic cell**

Take N distinguishable particles of masses m_i in a cubic cell of edge L and volume V = L³, with β = 1/kT. Particle i has bead positions q_ik and momenta p_ik, k = 1,…,n, with bead n+1 the same as bead 1. Set β_n = β/n and ω_n = n/(βħ). The ring Hamiltonian is

H_n = Σ_ik [p_ik²/2m_i + ½m_iω_n²(q_ik − q_i,k+1)²] + Σ_k U(q_k;V).  (1)

Here q_k denotes the positions of all particles at bead k, and U may depend on V explicitly, as a periodic potential does. The partition function is

Q_n(V) = C ∫dp dq exp(−β_nH_n),  (2)

with C independent of V. It comes from splitting exp(−βH) into n symmetric factors S(τ) = exp(−τU/2)exp(−τT)exp(−τU/2), τ = β/n, where T is the kinetic-energy operator. Since S(τ)S(−τ) = 1, ln S is odd in τ. The effective Hamiltonian −ln S/τ is therefore even in τ, and for smooth U the error of Q_n is of order n⁻².

Two conventions enter (2). Exchange is left out. Each ring also closes on itself rather than on a periodic image. A path that closes after w cell lengths carries a phase exp(iwθ) if the wave function has Bloch twist θ, so averaging over θ, independently for each particle coordinate, keeps w = 0. Equation (2) is thus a twist average, not a trace at the Γ point.

The integrand is unchanged when a whole ring is moved by a lattice vector. One may therefore confine either one bead or the centroid to the cell, while the other ring coordinates range over all space.

**3. The centroid virial estimator**

Denote bead means by q̄_i = (1/n)Σ_k q_ik and p̄_i = (1/n)Σ_k p_ik, and write

q_ik = V^(1/3) s_i + u_ik,  Σ_k u_ik = 0.  (3)

The scaled centroid s_i lies in a unit cube. Each centroid contributes a Jacobian factor V, and the springs involve u alone. After the momentum integrals,

Q_n = C′ V^N ∫ds du exp{−β_n[S(u) + Σ_k U(V^(1/3)s + u_k;V)]},  (4)

where S(u) is now the spring energy. At fixed s and u, ∂q_ik/∂V = V^(−2/3)s_i/3 = q̄_i/(3V). Since kTβ_n = 1/n, the pressure 𝒫 = kT ∂lnQ_n/∂V is

𝒫 = NkT/V − (1/n)⟨Σ_k [(1/3V)Σ_i q̄_i·∇_iU(q_k) + ∂U/∂V|_q]⟩.  (5)

Each of the two terms in the bracket depends on the periodic image chosen for a ring; only their sum does not. To obtain terms that are separately independent of that choice, define the ordinary virial of one bead configuration, in which all its positions scale:

w(q_k) = −3V dU/dV|_(scaled q_k) = −Σ_i q_ik·∇_iU − 3V ∂U/∂V|_q.  (6)

Solving (6) for the explicit volume derivative gives −3V ∂U/∂V|_q = w + Σ_i q_ik·∇_iU. Inserted in (5), this shows that 𝒫 is the average of

𝒫_cv = NkT/V + (1/3Vn)Σ_k [Σ_i (q_ik − q̄_i)·∇_iU(q_k) + w(q_k)].  (7)

Both terms in the bracket are now safe. Moving a ring by a lattice vector leaves q_ik − q̄_i and the force unchanged. In scaled coordinates U has unit period at every V, so its volume derivative w is periodic too.

Equation (7) has the familiar form 3V𝒫 = ⟨2K_cv + w̄⟩, where w̄ is the bead average of w and

K_cv = (3/2)NkT + (1/2n)Σ_ik (q_ik − q̄_i)·∇_iU(q_k).  (8)

The second term is the kinetic energy of quantum confinement. For n = 1 it vanishes and (7) is the classical virial formula.

At high temperature its leading size follows from the free ring. Expanding the force about the centroid gives, for each direction, ½⟨δ²⟩U″, where δ is a bead's displacement from the centroid. For n → ∞ the free ring has modes of frequency 2π|j|/(βħ), j ≠ 0, so

⟨δ²⟩ = (βħ²/m) Σ_(j≠0) 1/(2πj)² = βħ²/(12m),  (9)

because Σ_(j≥1) j⁻² = π²/6. To this order 2K_cv exceeds 3NkT by Σ_i (βħ²/12m_i)⟨∇_i²U⟩. The average of w also changes at order ħ², because the beads sample a spread-out density, so (9) does not give the whole pressure correction.

**4. Equations of motion**

Let α be the strain rate of the cell edge, with inertia μ. Strain acts on the centroid parts alone:

dq_ik/dt = p_ik/m_i + αq̄_i,  (10)

dp_ik/dt = −∂H_n/∂q_ik − αp̄_i,  (11)

dV/dt = 3αV.  (12)

Averaging (10) over beads gives dq̄_i/dt = p̄_i/m_i + αq̄_i. Since dL/dt = αL, a periodic image of a ring remains its image. Subtracting the average shows that α drops out of the relative bead motion.

The equation for α is fixed by the ensemble. With external pressure P and the flat volume measure dV, the target weight is exp(−βPV)Q_n(V). Since βPV = β_n nPV, the density to be preserved is

f = exp(−β_nE),  E = H_n + nPV + ½μα².  (13)

First find the rate of change of H_n. The Hamiltonian parts of (10) and (11) cancel, leaving

dH_n/dt = α{−Σ_ik p_ik·p̄_i/m_i + Σ_i q̄_i·Σ_k ∂H_n/∂q_ik + 3V Σ_k ∂U/∂V|_q}.  (14)

In the first term Σ_k p_ik = np̄_i. In the second the spring forces sum to zero around each ring, so only ∇_iU survives. By (6), the second and third terms together equal −Σ_k[Σ_i(q_ik − q̄_i)·∇_iU + w]. Hence

dH_n/dt = −3nVαΠ,  (15)

3VΠ = Σ_i p̄_i²/m_i + (1/n)Σ_k [Σ_i (q_ik − q̄_i)·∇_iU + w].  (16)

Thus Π is (7) with NkT replaced by Σ_i p̄_i²/(3m_i). Each component of p_ik has variance m_i/β_n = nm_ikT, so the mean of n independent ones has variance m_ikT. Therefore ⟨Σ_i p̄_i²/m_i⟩ = 3NkT, and Π and 𝒫_cv have the same average at fixed V.

Next find the divergence of the phase-space flow. In (10), ∂q̄_i/∂q_ik = 1/n for each component; summed over beads, directions and particles this gives +3Nα. Equation (11) gives −3Nα in the same way, and (12) gives +3α. If dα/dt does not depend on α, the total is

∇·v = 3α = d(lnV)/dt.  (17)

Since ∇·(fv) = f(∇·v − β_n dE/dt), stationarity requires dE/dt = 3α/β_n = 3nkTα. From (13), (12) and (15),

−3nVαΠ + 3nPVα + μα dα/dt = 3nkTα,  (18)

and division by μα gives

dα/dt = (3n/μ)[V(Π − P) + kT].  (19)

Equations (10)–(12) and (19) are the constant-pressure ring-polymer equations. They conserve E − nkT lnV, because d(nkT lnV)/dt = 3nkTα.

The term kT in (19) has a definite role. Without it, dE/dt = 0 and ∇·(fv) = 3αf. The density left stationary is then f/V, since differentiating 1/V along (12) supplies the missing −3αf/V. The dynamics would sample the measure dV/V instead of dV.

These statements were tested on two particles of unequal mass with a periodic pair interaction in a lattice potential. Numerical differentiation gave ∇·(fv)/f = 5.6×10⁻⁹ ε/ħ, zero to the accuracy of the differences, with the kT term, and 3α without it. Along a trajectory whose volume ranged over 15.6 a³, the conserved energy drifted by 1.2×10⁻⁸ ε, in the reduced units defined in Section 6.

**5. Thermostats and pressure identities**

By themselves the equations stay on a surface of constant E − nkT lnV, so a thermostat is needed. A Langevin thermostat on the bead momenta adds −γp_ik and white noise of strength 2γm_i/β_n. Its contribution to ∂f/∂t, for each momentum component p of mass m, is

γ ∂/∂p [pf + (m/β_n)∂f/∂p] = 0,  (20)

because ∂f/∂p = −(β_np/m)f. The same holds for α with noise strength 2γ/(β_nμ). Thus f remains stationary, and if the motion is ergodic, which is assumed here, volumes are distributed as exp(−βPV)Q_n(V) whatever the value of μ. All 3N centroid momentum components have been counted; a constraint on the total momentum would change that count.

Two identities follow from integration by parts in V, provided exp(−βPV)Q_n and its product with V vanish at both ends of the volume range:

⟨𝒫_cv⟩ = P,  ⟨V(𝒫_cv − P)⟩ = −kT.  (21)

For the second, the numerator is kT∫V (d/dV)[exp(−βPV)Q_n]dV = −kT∫exp(−βPV)Q_n dV. It shows that the average of (19) is zero: the kT term balances the correlation between volume and pressure. For a gas the conditions require P > 0; otherwise the volume integral diverges.

**6. Ideal gas**

From here on ħ = m = a = 1, where a is the unit of length; the energy unit is ε = ħ²/(ma²). The temperature is kT = 1 ε and N = 3.

With U = 0, (7) gives 𝒫_cv = NkT/V in every configuration and for every n, with no noise at fixed volume. By (4), Q_n ∝ V^N, so

⟨V⟩ = ∫V^(N+1)e^(−βPV)dV / ∫V^N e^(−βPV)dV = (N+1)kT/P.  (22)

The density f/V lowers both powers by one and gives NkT/P. At P = 0.1 ε/a³ the two predictions are 4/0.1 = 40 a³ and 3/0.1 = 30 a³. Thermostatted dynamics with four beads gave 39.99 ± 0.15 a³ with the kT term and 30.14 ± 0.14 a³ without it. The relative difference is of order 1/N, so it matters most when the cell holds few particles. The average of 𝒫_cv with the term was 0.0999 ± 0.0006 ε/a³, as (21) requires.

Now scale every bead instead, q_ik = V^(1/3)s_ik. The Jacobian becomes V^(Nn), and the spring energy S varies as V^(2/3), so that

βV𝒫_prim = Nn − (2/3)β_nS.  (23)

S is a quadratic form with 3N(n−1) modes of nonzero frequency. Each contributes ½ξ² to β_nS, with ξ a unit Gaussian, hence mean ½ and variance ½. The mean of (23) is Nn − N(n−1) = N, as it must be, and

σ(βV𝒫_prim) = √[(4/9)·3N(n−1)/2] = √[2N(n−1)/3].  (24)

This is √6 = 2.45 for n = 4 and √62 = 7.87 for n = 32. Direct sampling of free rings gave 2.46 and 7.83, with means that agree with 3 within the sampling error. This is the noise described in Section 1.

The ideal gas also shows what zero winding means. At the Γ point every winding enters with phase factor 1, and one coordinate has Q_Γ ∝ L Σ_w exp(−mw²L²/2βħ²). Differentiating, and keeping w = 0 and ±1,

PV/(NkT) ≈ 1 − 2(mL²/βħ²)exp(−mL²/2βħ²).  (25)

At L = 4 a this is 1 − 32e⁻⁸ = 0.9893, in agreement with the sum over Γ-point states. The twist average gave 1. The distinction fades when L is large compared with ħ√(β/m).

**7. Particles in a lattice that moves with the cell**

A case with forces tests the remaining terms. Let the three particles move independently in

U = A(L) Σ_ia [1 − cos(2πx_ia/L)],  A(L) ∝ 1/L,  (26)

where a runs over the three directions and A = 2 ε at L = 4 a. At fixed x/L, 3V d/dV = L d/dL acts only on A, so w = U. All directions are equivalent, and (7) becomes

𝒫 = (N/V)[kT + ⟨(q − q̄)U′⟩ + ⟨U⟩],  (27)

with both averages taken per particle and direction. At V = 64 a³ and n = 32, bead integrals evaluated by quadrature give

𝒫 = (3/64)(1 + 0.2310 + 0.7942) = 0.09493 ε/a³.  (28)

Numerical differentiation of kT lnQ_n with respect to V gives the same value. It is a separate check, since no virial enters it. Diagonalizing the one-particle Hamiltonian in Bloch states, averaging over twists and differentiating gives 0.09496 ε/a³ for the quantum pressure. The n = 32 value lies 0.03% below this. From n = 16 to n = 32 the error falls by a factor 3.99, as expected for an n⁻² law.

The classical pressure, n = 1, is 0.0752 ε/a³, 21% below the quantum result. Omitting the centroid term from (27) at n = 32 gives 0.0841 ε/a³, 11% below it: averaging the classical virial over beads is not enough, because the kinetic energy of confinement also pushes on the cell.

At constant pressure P = 0.1 ε/a³ and n = 4, integrating over exp(−βPV)Q_n(V) gives ⟨V⟩ = 69.84 a³. The dynamics gave 69.72 ± 0.13 a³ and ⟨𝒫_cv⟩ = 0.1001 ± 0.0003 ε/a³. The dynamics thus samples the four-bead ensemble, not yet the quantum limit: quadrature with n = 32 gives 70.88 a³, so four beads leave the volume 1.5% too small relative to that value.

The classical volume is 57.96 a³, so quantum motion expands this cell by 22%. The direction can be read from the weights. The ratio Q_32(V)/Q_1(V) has logarithmic derivative β(𝒫_32 − 𝒫_1), which is positive at V = 64 a³, so near that volume quantum motion shifts the weight towards larger cells.

The estimator needs forces that exist at every bead, so a hard-wall potential requires a separate treatment. Equation (12) describes isotropic strain only; a cell that changes shape needs a strain-rate matrix and a new count of the divergence (17). The numerical output follows.

Computed values

```
Inverse temperature beta: 1 1/e
Number of particles N: 3
Cell edge L0: 4 a
Cell volume at L0: 64 a^3
Lattice amplitude A at L0: 2 e
Ideal-gas pressure N kT/V: 0.046875 e/a^3
Lattice, centroid virial pressure, n=1: 0.0752086 e/a^3
Lattice, centroid virial pressure, n=4: 0.0931099 e/a^3
Lattice, centroid virial pressure, n=8: 0.0944815 e/a^3
Lattice, centroid virial pressure, n=16: 0.0948372 e/a^3
Lattice, centroid virial pressure, n=32: 0.094927 e/a^3
Lattice, n=32, kT dlnQ/dV by differences: 0.094927 e/a^3
Lattice, Bloch diagonalization pressure: 0.094957 e/a^3
n=32, <(q-qc) dU/dq> per direction: 0.23096 e
n=32, <U> per direction: 0.79415 e
n=32 pressure without the (q-qc) term: 0.0841007 e/a^3
Bead-number error ratio, n=16 over n=32: 3.9917
Ideal gas PV/(N kT), Gamma-only trace at L0: 0.98927
Ideal gas PV/(N kT), twist average at L0: 1
Primitive beta*V*P, sampled mean, n=4: 3.0065
Primitive beta*V*P, sampled std, n=4: 2.4609
Primitive beta*V*P, predicted std, n=4: 2.4495
Primitive beta*V*P, sampled mean, n=32: 2.954
Primitive beta*V*P, sampled std, n=32: 7.8335
Primitive beta*V*P, predicted std, n=32: 7.874
div(f v)/f with the kT term: 5.6e-09 1/t0
div(f v)/(f alpha) without the kT term: 3
Conserved-energy drift over 3 t0: 1.2e-08 e
Volume range on that trajectory: 15.577 a^3
External pressure: 0.1 e/a^3
Beads in the dynamics: 4
Barostat inertia mu: 144 e t0^2
Time step: 0.05 t0
Replicas: 800
Averaging time per replica: 60 t0
Ideal gas, <V> expected: 40 a^3
Ideal gas, <V> dynamics: 39.99 +/- 0.15 a^3
Ideal gas, <P_cv> dynamics: 0.0999 +/- 0.0006 e/a^3
Ideal gas, no kT term, <V> expected: 30 a^3
Ideal gas, no kT term, <V> dynamics: 30.14 +/- 0.14 a^3
Lattice, <V> expected: 69.84 a^3
Lattice, <V> dynamics: 69.72 +/- 0.13 a^3
Lattice, <P_cv> dynamics: 0.1001 +/- 0.0003 e/a^3
Lattice, <V> by quadrature, n=1: 57.96 a^3
Lattice, <V> by quadrature, n=32: 70.88 a^3
```
